# The average electronic gap of silica from the Penn relation: test program

```python
"""
Result under test: the simple Penn relation eps = 1 + (Ep/Eg)^2 gives, for
Ep = 22 eV and eps = 2.13, an average gap Eg near 21 eV. Eg is the root mean
square transition energy with weight eps2/E, so it cannot lie below the
absorption threshold.
Symbols: Ep   free-electron plasmon energy of the valence electrons
         eps  electronic permittivity, eps2 its imaginary part at energy E
         Eg   average (Penn) gap, E_opt optical gap (rough value)
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

plasmon_energy = 22.0      # eV, given
permittivity = 2.13        # given
optical_gap = 9.0          # eV, rough value for comparison
density = 2200.0           # kg/m^3, rough value for silica glass
molar_mass = 60.083e-3     # kg/mol, SiO2
valence_electrons = 16     # per SiO2: 4 from Si, 6 from each O


def penn_gap(ep, eps):
    return ep / np.sqrt(eps - 1.0)


# Free-electron plasmon energy from the density
electron_density = density / molar_mass * const.N_A * valence_electrons
omega_p = np.sqrt(electron_density * const.e**2 / (const.epsilon_0 * const.m_e))
plasmon_from_density = const.hbar * omega_p / const.e
assert abs(plasmon_from_density - plasmon_energy) < 0.5

gap = penn_gap(plasmon_energy, permittivity)
assert abs(gap - 21.0) < 0.5
assert gap > 2.0 * optical_gap


# Sum rules: quadrature of eps2 against the closed complex permittivity
centres = np.array([11.0, 17.0, 30.0])
widths = np.array([2.0, 4.0, 8.0])
shares = np.array([0.2, 0.5, 0.3])


def oscillator_eps(energy, ep, centre, width, share):
    terms = share * ep**2 / (centre**2 - energy**2 - 1j * width * energy)
    return 1.0 + np.sum(terms)


def broad_eps2(energy):
    return oscillator_eps(energy, plasmon_energy, centres, widths, shares).imag


def integrate_all(func):
    low = quad(func, 1e-9, 100.0, limit=400, epsabs=1e-10, epsrel=1e-10)[0]
    high = quad(func, 100.0, np.inf, limit=400, epsabs=1e-10, epsrel=1e-10)[0]
    return low + high


strength_integral = integrate_all(lambda e: e * broad_eps2(e))
static_integral = integrate_all(lambda e: broad_eps2(e) / e)
static_eps = oscillator_eps(0.0, plasmon_energy, centres, widths, shares).real
assert abs(2 / np.pi * strength_integral / plasmon_energy**2 - 1) < 1e-6
assert abs(1 + 2 / np.pi * static_integral - static_eps) < 1e-6
rms_energy = np.sqrt(strength_integral / static_integral)
assert abs(rms_energy / penn_gap(plasmon_energy, static_eps) - 1) < 1e-6


# Quantum test: electrons in a one-dimensional well, atomic units.
# Polarizability from diagonalization in a finite field, and from transitions.
def well_response(potential, filled_levels=2, half_width=15.0, step=0.1):
    count = int(round(2 * half_width / step)) + 1
    x = np.linspace(-half_width, half_width, count)
    index = np.arange(count)
    diff = index[:, None] - index[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    kinetic = np.where(diff == 0, np.pi**2 / 6, sign / safe**2) / step**2
    hamiltonian = kinetic + np.diag(potential(x))
    levels, states = np.linalg.eigh(hamiltonian)
    occ, empty = states[:, :filled_levels], states[:, filled_levels:]
    dipoles = occ.T @ (x[:, None] * empty)
    jumps = levels[None, filled_levels:] - levels[:filled_levels, None]
    strengths = 2 * 2 * jumps * dipoles**2       # two spins per level
    alpha_sum = np.sum(strengths / jumps**2)

    def mean_position(field):
        vec = np.linalg.eigh(hamiltonian + np.diag(field * x))[1]
        return 2 * np.sum(x[:, None] * vec[:, :filled_levels]**2)

    field = 2e-4
    alpha_field = -(mean_position(field) - mean_position(-field)) / (2 * field)
    electrons = 2 * filled_levels
    average = np.sqrt(electrons / alpha_field)
    return electrons, strengths.sum(), alpha_sum, alpha_field, average, jumps.min()


anharmonic = well_response(lambda x: -3.0 * np.exp(-x**2 / 2))
harmonic = well_response(lambda x: 0.5 * x**2)
for electrons, total_f, alpha_sum, alpha_field, average, lowest in (anharmonic, harmonic):
    assert abs(total_f / electrons - 1) < 1e-6
    assert abs(alpha_sum / alpha_field - 1) < 1e-3   # finite-field error
assert anharmonic[4] > anharmonic[5]
assert abs(harmonic[4] / harmonic[5] - 1) < 1e-5


# Energy-loss peak of the one-oscillator model, found by scanning -Im(1/eps)
def loss_peak(ep, eg):
    grid = np.arange(5.0, 45.0, 0.002)
    eps = 1 + ep**2 / (eg**2 - grid**2 - 1j * 0.05 * grid)
    return grid[np.argmax(-(1 / eps).imag)]


peak_scanned = loss_peak(plasmon_energy, gap)
peak_formula = np.hypot(plasmon_energy, gap)
assert abs(peak_scanned - peak_formula) < 0.01
gap_if_loss_peak = plasmon_energy / np.sqrt(permittivity)
ep_if_loss_peak = gap_if_loss_peak * np.sqrt(permittivity - 1)
assert abs(loss_peak(ep_if_loss_peak, gap_if_loss_peak) - plasmon_energy) < 0.01
assert gap_if_loss_peak > optical_gap


# Illustrative spectrum with a threshold at the optical gap
def moment(power, decay, upper=None):
    top = 60 * decay if upper is None else upper - optical_gap
    return quad(lambda s: s * np.exp(-s / decay) * (s + optical_gap)**power,
                0, top, limit=300)[0]


decay = brentq(lambda w: np.sqrt(moment(1, w) / moment(-1, w)) - gap, 1.0, 30.0)
absorption_peak = optical_gap + decay
static_total = moment(-1, decay)
fraction_first_ev = moment(-1, decay, optical_gap + 1.0) / static_total
fraction_below_gap = moment(-1, decay, gap) / static_total
amplitude = (permittivity - 1) * np.pi / 2 / static_total
ep_of_spectrum = np.sqrt(2 / np.pi * amplitude * moment(1, decay))
assert fraction_first_ev < 0.1
assert optical_gap < absorption_peak < gap

# Sensitivity: differential formula against direct re-evaluation
eps_step = 0.05
gap_low_eps = penn_gap(plasmon_energy, permittivity - eps_step)
gap_high_eps = penn_gap(plasmon_energy, permittivity + eps_step)
linear_shift = gap * eps_step / (2 * (permittivity - 1))
assert abs((gap_low_eps - gap_high_eps) / 2 - linear_shift) < 0.01
gap_per_ev = penn_gap(plasmon_energy + 1, permittivity) - gap

eps_from_optical_gap = 1 + (plasmon_energy / optical_gap)**2
needed_prefactor = (optical_gap / gap)**2

print("INPUTS")
print(f"plasmon energy, given: {plasmon_energy:.1f} eV")
print(f"electronic permittivity, given: {permittivity:.2f}")
print(f"optical gap, rough: {optical_gap:.0f} eV")
print(f"density, rough: {density / 1000:.1f} g/cm^3")
print(f"molar mass of SiO2: {molar_mass * 1000:.3f} g/mol")
print(f"valence electrons per SiO2: {valence_electrons}")
print("PENN ESTIMATE")
print(f"valence electron density: {electron_density:.3e} m^-3")
print(f"plasmon energy from density: {plasmon_from_density:.2f} eV")
print(f"permittivity minus one: {permittivity - 1:.2f}")
print(f"square root of that: {np.sqrt(permittivity - 1):.4f}")
print(f"average (Penn) gap: {gap:.2f} eV")
print(f"average gap: {gap * const.e:.3e} J")
print(f"average gap / optical gap: {gap / optical_gap:.2f}")
print(f"permittivity if optical gap is inserted: {eps_from_optical_gap:.2f}")
print(f"prefactor needed for Eg = optical gap: {needed_prefactor:.3f}")
print("SENSITIVITY")
print(f"Eg at permittivity {permittivity - eps_step:.2f}: {gap_low_eps:.2f} eV")
print(f"Eg at permittivity {permittivity + eps_step:.2f}: {gap_high_eps:.2f} eV")
print(f"linear shift of Eg for a 0.05 change: {linear_shift:.2f} eV")
print(f"rise of Eg per 1 eV of plasmon energy: {gap_per_ev:.2f} eV")
print("LOSS-PEAK READING, ONE OSCILLATOR")
print(f"loss peak for Ep = 22 eV, formula: {peak_formula:.2f} eV")
print(f"loss peak for Ep = 22 eV, scanned: {peak_scanned:.2f} eV")
print(f"Eg if 22 eV is the loss peak: {gap_if_loss_peak:.2f} eV")
print(f"Ep if 22 eV is the loss peak: {ep_if_loss_peak:.2f} eV")
print("BROAD TEST SPECTRUM, THREE OSCILLATORS")
print(f"static permittivity: {static_eps:.4f}")
print(f"rms energy by quadrature: {rms_energy:.3f} eV")
print(f"Penn gap from static value: {penn_gap(plasmon_energy, static_eps):.3f} eV")
print("QUANTUM WELLS, ATOMIC UNITS")
for name, data in (("anharmonic", anharmonic), ("harmonic", harmonic)):
    print(f"{name}: electrons {data[0]}, sum of strengths {data[1]:.6f}")
    print(f"{name}: polarizability, transitions {data[2]:.5f} a.u.")
    print(f"{name}: polarizability, finite field {data[3]:.5f} a.u.")
    print(f"{name}: average energy {data[4]:.4f} hartree")
    print(f"{name}: lowest transition {data[5]:.4f} hartree")
print("ILLUSTRATIVE SPECTRUM WITH THRESHOLD AT 9 eV")
print(f"decay energy w: {decay:.2f} eV")
print(f"amplitude of eps2: {amplitude:.4f} per eV")
print(f"absorption peak: {absorption_peak:.2f} eV")
print(f"plasmon energy from its strength: {ep_of_spectrum:.2f} eV")
print(f"share of eps-1 from first 1 eV: {100 * fraction_first_ev:.2f} %")
print(f"share of eps-1 from below Eg: {100 * fraction_below_gap:.1f} %")
print("no test failed")
```

Output:

```
INPUTS
plasmon energy, given: 22.0 eV
electronic permittivity, given: 2.13
optical gap, rough: 9 eV
density, rough: 2.2 g/cm^3
molar mass of SiO2: 60.083 g/mol
valence electrons per SiO2: 16
PENN ESTIMATE
valence electron density: 3.528e+29 m^-3
plasmon energy from density: 22.06 eV
permittivity minus one: 1.13
square root of that: 1.0630
average (Penn) gap: 20.70 eV
average gap: 3.316e-18 J
average gap / optical gap: 2.30
permittivity if optical gap is inserted: 6.98
prefactor needed for Eg = optical gap: 0.189
SENSITIVITY
Eg at permittivity 2.08: 21.17 eV
Eg at permittivity 2.18: 20.25 eV
linear shift of Eg for a 0.05 change: 0.46 eV
rise of Eg per 1 eV of plasmon energy: 0.94 eV
LOSS-PEAK READING, ONE OSCILLATOR
loss peak for Ep = 22 eV, formula: 30.20 eV
loss peak for Ep = 22 eV, scanned: 30.20 eV
Eg if 22 eV is the loss peak: 15.07 eV
Ep if 22 eV is the loss peak: 16.02 eV
BROAD TEST SPECTRUM, THREE OSCILLATORS
static permittivity: 2.7987
rms energy by quadrature: 16.404 eV
Penn gap from static value: 16.404 eV
QUANTUM WELLS, ATOMIC UNITS
anharmonic: electrons 4, sum of strengths 4.000000
anharmonic: polarizability, transitions 5.49966 a.u.
anharmonic: polarizability, finite field 5.49966 a.u.
anharmonic: average energy 0.8528 hartree
anharmonic: lowest transition 0.8025 hartree
harmonic: electrons 4, sum of strengths 4.000000
harmonic: polarizability, transitions 4.00000 a.u.
harmonic: polarizability, finite field 4.00000 a.u.
harmonic: average energy 1.0000 hartree
harmonic: lowest transition 1.0000 hartree
ILLUSTRATIVE SPECTRUM WITH THRESHOLD AT 9 eV
decay energy w: 6.65 eV
amplitude of eps2: 0.7698 per eV
absorption peak: 15.65 eV
plasmon energy from its strength: 22.00 eV
share of eps-1 from first 1 eV: 2.03 %
share of eps-1 from below Eg: 67.4 %
no test failed
```
